Dear Marta,

The spectral function of an interacting level obeys two sum rules that survive bias and drive. Its total weight is 1. Its mean energy is the Hartree–Fock energy, taken with the occupation that the driven level has at that moment. I derive both below from stated premises, and then put numbers to them for a model quantum dot in a transistor channel, between source and drain.

## 1. Premises and conventions

The dot has one orbital, which holds up to two electrons, with spin $\sigma=\uparrow,\downarrow$. The operator $d_\sigma$ removes an electron from it, and $n_\sigma=d_\sigma^\dagger d_\sigma$. The operators $c_{k\sigma}$ belong to the lead orbitals, where $k$ runs over source and drain together. The Hamiltonian is

$$H(t)=\sum_\sigma\varepsilon_\sigma(t)\,n_\sigma+U n_\uparrow n_\downarrow+\sum_{k\sigma}\varepsilon_k(t)\,c_{k\sigma}^\dagger c_{k\sigma}+\sum_{k\sigma}\left[V_k(t)\,c_{k\sigma}^\dagger d_\sigma+V_k^*(t)\,d_\sigma^\dagger c_{k\sigma}\right].$$

I use four premises.

1. The operators are fermionic: $\{d_\sigma,d_{\sigma'}^\dagger\}=\delta_{\sigma\sigma'}$, $\{d_\sigma,d_{\sigma'}\}=0$, and every $c$ or $c^\dagger$ anticommutes with every $d$ or $d^\dagger$.
2. The number of lead orbitals is finite, though it may be as large as you like.
3. The coefficients in $H(t)$ are bounded and continuous functions of time.
4. The state is described by a density operator $\rho$ of unit trace. Nothing else is asked of it: it need be neither thermal nor stationary.

A bias enters through $\rho$, which may fill the source and drain orbitals differently, or through the energies $\varepsilon_k(t)$. Operators with a time argument are Heisenberg operators, and $\langle\dots\rangle=\mathrm{Tr}(\rho\dots)$. The greater and lesser functions are

$$G^>_\sigma(t,t')=-i\langle d_\sigma(t)d_\sigma^\dagger(t')\rangle,\qquad G^<_\sigma(t,t')=+i\langle d_\sigma^\dagger(t')d_\sigma(t)\rangle .$$

I split the two times into a mean time $T$ and a relative time $\tau$, with $t=T+\tau/2$ and $t'=T-\tau/2$. The combination we need is

$$F_\sigma(T,\tau)=i\left[G^>_\sigma-G^<_\sigma\right](t,t')=\left\langle\{d_\sigma(T+\tau/2),\,d_\sigma^\dagger(T-\tau/2)\}\right\rangle .$$

The second equality follows from $i(-i)=1$ and $-i(i)=1$: the two products add up to an anticommutator. The spectral function is the Fourier transform over the relative time,

$$A_\sigma(T,\omega)=\int_{-\infty}^{\infty}d\tau\,e^{i\omega\tau}F_\sigma(T,\tau).$$

With this convention $A_\sigma$ has the dimension of time, and $\hbar\omega$ is an energy.

## 2. Moments in frequency are derivatives in time

With finitely many orbitals the spectrum may consist of sharp lines, so an integral over all frequencies needs a definition. I weight the integrand with a broad Gaussian and let its width grow without limit:

$$M_m(T)=\lim_{\eta\to0}\int\frac{d\omega}{2\pi}\,(\hbar\omega)^m e^{-\eta^2\omega^2/2}A_\sigma(T,\omega),\qquad m=0,1.$$

If $A_\sigma$ is an ordinary function and the unweighted integral converges absolutely, dominated convergence makes this limit equal to the ordinary integral.

Insert the definition of $A_\sigma$ and do the frequency integral first. For sharp lines, this order of integration is what the weighted integral means. For $m=0$ the frequency integral is

$$K_\eta(\tau)=\int\frac{d\omega}{2\pi}\,e^{i\omega\tau-\eta^2\omega^2/2}=\frac{e^{-\tau^2/2\eta^2}}{\eta\sqrt{2\pi}},$$

a normalised Gaussian in $\tau$ that narrows as $\eta\to0$. Substituting $\tau=\eta x$ gives

$$M_0=\lim_{\eta\to0}\int dx\,\frac{e^{-x^2/2}}{\sqrt{2\pi}}\,F_\sigma(T,\eta x)=F_\sigma(T,0).$$

The limit may be taken under the integral because $F_\sigma$ is continuous and bounded. The bound is $|F_\sigma|\le2$, since $d_\sigma$ and $d_\sigma^\dagger$ have operator norm 1 and time evolution preserves the norm.

For $m=1$, a factor $\omega$ under the integral equals $-i\,\partial_\tau$ acting on $K_\eta$. One integration by parts then gives

$$M_1=\lim_{\eta\to0}\left(-i\hbar\int d\tau\,F_\sigma\,\partial_\tau K_\eta\right)=\lim_{\eta\to0}\,i\hbar\int d\tau\,K_\eta\,\partial_\tau F_\sigma=i\hbar\,\partial_\tau F_\sigma(T,\tau)\Big|_{\tau=0}.$$

The boundary terms vanish because $F_\sigma$ is bounded and $K_\eta$ decays. The last step needs $\partial_\tau F_\sigma$ to be bounded, and continuous at $\tau=0$. Premises 2 and 3 supply both: the Hamiltonian is then a finite matrix with bounded, continuous entries, and the time derivative of $d_\sigma$ is its commutator with that matrix.

So both moments are equal-time quantities.

## 3. The total weight

At $\tau=0$ both operators carry the same time $T$. Unitary evolution preserves the equal-time anticommutator, so $\{d_\sigma(T),d_\sigma^\dagger(T)\}=1$. With $\mathrm{Tr}\,\rho=1$ this yields

$$\boxed{\;i\left[G^>_\sigma-G^<_\sigma\right](T,T)=\int\frac{d\omega}{2\pi}A_\sigma(T,\omega)=1\;}$$

The state has dropped out, and so have $U$, the couplings and the bias. They can move spectral weight, but they cannot create or destroy it.

The two pieces do depend on the state separately. From the definitions,

$$-iG^<_\sigma(T,T)=\langle n_\sigma(T)\rangle,\qquad iG^>_\sigma(T,T)=1-\langle n_\sigma(T)\rangle .$$

The first is the occupied part of the weight, the second the empty part.

## 4. The first moment as a commutator

For an operator without explicit time dependence, the Heisenberg equation reads $i\hbar\,\dot d_\sigma=[d_\sigma,H]$ and $i\hbar\,\dot d_\sigma^\dagger=[d_\sigma^\dagger,H]$. The relative time enters the first operator as $+\tau/2$ and the second as $-\tau/2$, hence

$$M_1=\tfrac12\left\langle\{[d_\sigma,H],d_\sigma^\dagger\}\right\rangle+\tfrac12\left\langle\{d_\sigma,[H,d_\sigma^\dagger]\}\right\rangle .$$

The minus sign from $-\tau/2$ has been absorbed by turning $[d_\sigma^\dagger,H]$ into $[H,d_\sigma^\dagger]$. All operators now stand at time $T$.

The two terms are equal. To see this, apply the product rule for commutators to an anticommutator:

$$[\{d_\sigma,d_\sigma^\dagger\},H]=\{[d_\sigma,H],d_\sigma^\dagger\}+\{d_\sigma,[d_\sigma^\dagger,H]\}.$$

The left side is $[1,H]=0$. Therefore $\{[d_\sigma,H],d_\sigma^\dagger\}=\{d_\sigma,[H,d_\sigma^\dagger]\}$, and

$$M_1(T)=\left\langle\{[d_\sigma,H(T)],d_\sigma^\dagger\}\right\rangle_T .$$

The subscript $T$ means that the average is taken in the state at that time.

This equality has a useful by-product. Suppose you place the reference time elsewhere between the two operators, say $t=T+(1-\lambda)\tau$ and $t'=T-\lambda\tau$ with $0\le\lambda\le1$. The weights $\tfrac12,\tfrac12$ become $1-\lambda,\lambda$, and their sum is still 1. The first moment therefore does not depend on that choice, even for a driven dot.

## 5. Evaluating the commutator

I take the terms of $H$ one at a time.

**Level energy.** We have $d_\sigma n_\sigma=d_\sigma d_\sigma^\dagger d_\sigma=(1-n_\sigma)d_\sigma=d_\sigma$, because $n_\sigma d_\sigma=d_\sigma^\dagger d_\sigma d_\sigma=0$. So $[d_\sigma,n_\sigma]=d_\sigma$. The operator $n_{-\sigma}$ contains two fermion operators of the other spin and commutes with $d_\sigma$. This part gives $\varepsilon_\sigma d_\sigma$.

**Interaction.** By the same two facts, $[d_\sigma,n_\uparrow n_\downarrow]=[d_\sigma,n_\sigma]\,n_{-\sigma}=n_{-\sigma}d_\sigma$. This part gives $U n_{-\sigma}d_\sigma$.

**Lead energies.** The product $c_{k\sigma'}^\dagger c_{k\sigma'}$ commutes with $d_\sigma$. This part gives zero.

**Tunnelling out of the dot.** Moving $d_\sigma$ through $c_{k\sigma}^\dagger$ changes the sign, so $[d_\sigma,c_{k\sigma}^\dagger d_\sigma]=-2c_{k\sigma}^\dagger d_\sigma d_\sigma=0$. The term of opposite spin commutes with $d_\sigma$ as well.

**Tunnelling into the dot.** Here

$$[d_\sigma,d_\sigma^\dagger c_{k\sigma}]=d_\sigma d_\sigma^\dagger c_{k\sigma}-d_\sigma^\dagger c_{k\sigma}d_\sigma=(d_\sigma d_\sigma^\dagger+d_\sigma^\dagger d_\sigma)c_{k\sigma}=c_{k\sigma}.$$

Collecting the terms,

$$[d_\sigma,H]=\varepsilon_\sigma d_\sigma+U n_{-\sigma}d_\sigma+\sum_k V_k^*c_{k\sigma}.$$

Now take the anticommutator with $d_\sigma^\dagger$. The first term gives $\varepsilon_\sigma$. In the second, $n_{-\sigma}$ commutes with $d_\sigma^\dagger$ and comes out in front, which leaves $U n_{-\sigma}$. The third vanishes because $\{c_{k\sigma},d_\sigma^\dagger\}=0$. Thus

$$\{[d_\sigma,H],d_\sigma^\dagger\}=\varepsilon_\sigma+U n_{-\sigma},$$

and the second sum rule follows:

$$\boxed{\;\int\frac{d\omega}{2\pi}\,\hbar\omega\,A_\sigma(T,\omega)=\varepsilon_\sigma(T)+U\langle n_{-\sigma}(T)\rangle\;}$$

The leads have no explicit place in this formula. Temperature, bias and tunnel couplings act on the mean energy through one number, the occupation by the opposite spin. For known $\varepsilon_\sigma$ and $U\neq0$ the formula can be inverted:

$$\langle n_{-\sigma}\rangle=\frac{M_1-\varepsilon_\sigma}{U}.$$

A measured mean energy of one spin's spectrum is thus a measurement of the other spin's charge.

## 6. Why this is the Hartree–Fock energy

In Hartree–Fock theory with conserved particle number, the interaction energy is factorised by Wick's theorem:

$$U\langle n_\uparrow n_\downarrow\rangle\to U\langle n_\uparrow\rangle\langle n_\downarrow\rangle-U\langle d_\uparrow^\dagger d_\downarrow\rangle\langle d_\downarrow^\dagger d_\uparrow\rangle .$$

The one-particle energy matrix is the derivative of the total energy with respect to $\langle d_\sigma^\dagger d_{\sigma'}\rangle$. Its diagonal element is $\varepsilon_\sigma+U\langle n_{-\sigma}\rangle$, which is the first moment just found. Its element between $\uparrow$ and $\downarrow$ is $-U\langle d_\downarrow^\dagger d_\uparrow\rangle$.

The sum rule reproduces that element too. Define a spectral matrix with $d_\uparrow$ and $d_\downarrow^\dagger$ in place of $d_\sigma$ and $d_\sigma^\dagger$. The argument of Section 4 goes through, since $\{d_\uparrow,d_\downarrow^\dagger\}=0$ also commutes with $H$. In the anticommutator $\{[d_\uparrow,H],d_\downarrow^\dagger\}$ the interaction alone contributes:

$$U\{n_\downarrow d_\uparrow,d_\downarrow^\dagger\}=U\left(n_\downarrow d_\uparrow d_\downarrow^\dagger+d_\downarrow^\dagger n_\downarrow d_\uparrow\right)=-U d_\downarrow^\dagger d_\uparrow .$$

The second product vanishes because $d_\downarrow^\dagger d_\downarrow^\dagger=0$. The first follows from $d_\uparrow d_\downarrow^\dagger=-d_\downarrow^\dagger d_\uparrow$ and $n_\downarrow d_\downarrow^\dagger=d_\downarrow^\dagger$.

No factorisation was used to derive the moment. The averages in it belong to the full interacting state at time $T$. Hartree–Fock theory supplies the form of the expression, and the true state supplies the density.

## 7. A warning about Lorentzian fits

Suppose you fit a line by

$$A(\omega)=\frac{\gamma}{(\omega-\omega_0)^2+\gamma^2/4},\qquad F(\tau)=e^{-i\omega_0\tau-\gamma|\tau|/2}.$$

This $F$ has a kink at $\tau=0$, so the continuity used in Section 2 is lost. In frequency, $\omega A$ falls off as $\gamma/\omega$, and its integral does not converge absolutely. Cut the integral off at $-L$ below and at $aL$ above, with $a>0$, and let $L$ grow. Writing $\omega=\omega_0+(\omega-\omega_0)$, the first part gives $\omega_0$ and the second gives a logarithm:

$$\int_{-L}^{aL}\frac{d\omega}{2\pi}\,\omega A(\omega)\;\to\;\omega_0+\frac{\gamma}{2\pi}\ln a .$$

A symmetric window, $a=1$, returns the line centre. A lopsided window shifts the mean by an amount proportional to the linewidth. The mean energy of a fitted Lorentzian therefore has a meaning only together with its window.

## 8. A model dot under bias

Take a model dot in a transistor channel, with parameters that I assume throughout. Energies are counted from the midpoint between the chemical potentials of source and drain. The level lies at $\varepsilon=$ 2 meV for both spins and $U=$ 12 meV. The leads have temperature $\Theta=$ 4.2 K, and their chemical potentials differ by $\Delta\mu=$ 10 meV. I assume that the bias leaves $\varepsilon$ unchanged.

**Populations.** For the state I assume a rate model. Lead $\alpha$ adds an electron of given spin at energy $E$ with rate $\Gamma_\alpha f_\alpha(E)$, and removes one with rate $\Gamma_\alpha[1-f_\alpha(E)]$. Here $f_\alpha(E)=1/(e^{(E-\mu_\alpha)/k_B\Theta}+1)$, and $E$ is $\varepsilon$ for the first electron and $\varepsilon+U$ for the second. The source has the assumed share $w=\Gamma_S/(\Gamma_S+\Gamma_D)=$ 0.75 of the total rate. Define

$$g_1=w f_S(\varepsilon)+(1-w)f_D(\varepsilon),\qquad g_2=w f_S(\varepsilon+U)+(1-w)f_D(\varepsilon+U).$$

Let $p_0$, $p_\uparrow$, $p_\downarrow$ and $p_2$ be the probabilities of the empty, singly occupied and doubly occupied dot. Both spins have the same rates, so the difference $p_\uparrow-p_\downarrow$ decays at the rate $(\Gamma_S+\Gamma_D)(1-g_1+g_2)>0$. In the stationary state $p_\uparrow=p_\downarrow=p_1$. Stationarity of $p_0$ and of $p_2$ then requires

$$g_1p_0=(1-g_1)p_1,\qquad g_2p_1=(1-g_2)p_2 .$$

Together with $p_0+2p_1+p_2=1$ these give

$$p_0=\frac{(1-g_1)(1-g_2)}{1+g_1-g_2},\quad p_1=\frac{g_1(1-g_2)}{1+g_1-g_2},\quad p_2=\frac{g_1g_2}{1+g_1-g_2}.$$

The occupation per spin is their sum over the states that contain that spin:

$$\langle n_\sigma\rangle=p_1+p_2=\frac{g_1}{1+g_1-g_2}.$$

**Spectrum.** To see the lines behind the mean, consider the dot with its barriers closed, $V_k=0$, and with these populations as its density operator. Now $n_{-\sigma}$ is conserved, and the commutator of Section 5 integrates to $d_\sigma(t)=e^{-i(\varepsilon+Un_{-\sigma})t/\hbar}d_\sigma$. Since $n_{-\sigma}$ takes the values 0 and 1,

$$F_\sigma(\tau)=\left(1-\langle n_{-\sigma}\rangle\right)e^{-i\varepsilon\tau/\hbar}+\langle n_{-\sigma}\rangle e^{-i(\varepsilon+U)\tau/\hbar}.$$

The spectrum has two lines, at $\varepsilon$ and at $\varepsilon+U$. Their weights add up to 1, and their mean is $\varepsilon+U\langle n_{-\sigma}\rangle$, as both sum rules demand.

**Numbers.** The first row of the table has the source at the higher chemical potential, $\mu_S=+\Delta\mu/2$ and $\mu_D=-\Delta\mu/2$. The second row has the bias reversed. The third has both chemical potentials at zero.

| Leads | $g_1$ | $\langle n_{-\sigma}\rangle$ | Mean energy $M_1$ (meV) |
|---|---|---|---|
| source higher | 0.750 | 0.429 | 7.14 |
| drain higher | 0.250 | 0.200 | 4.40 |
| no bias | 0.00397 | 0.00395 | 2.05 |

With the source higher, the lines stay at 2 meV and 14.0 meV, and the upper one carries the fraction 0.429 of the weight. The mean falls between them, where this spectrum has no line. Compared with the unbiased dot it has risen by 5.09 meV, although neither $\varepsilon$ nor $U$ has changed. That is also the error you would make by putting the unbiased occupation into the Hartree–Fock energy of the biased dot.

Reversing the bias lowers the mean by 2.74 meV. In this model the source is the better connected lead, so it fills the dot more effectively when it is the one that supplies the electrons. The sum rule turns this difference in charge into a difference in mean energy, with $U$ as the conversion factor.

Yours,
Jonas